# Gap and edge mass from two evanescent decay constants

**Question**

I am working on an exercise about metal-semiconductor contacts. States from the metal leak into the gap of the semiconductor, and their amplitude falls off with distance from the interface. I am given two amplitude decay constants:

- $\kappa_1=0.648\ \text{nm}^{-1}$ at $0.2$ eV below the conduction edge,
- $\kappa_2=0.810\ \text{nm}^{-1}$ at $0.5$ eV below the conduction edge.

I am to find the band gap and the effective mass at the band edge, "using a symmetric two-band dispersion".

I tried the tunnelling formula $\hbar^2\kappa^2/(2m)=\varepsilon$, with $\varepsilon$ the energy below the edge. The first point gives a mass of $0.080\,m_0$ and the second gives $0.050\,m_0$, where $m_0$ is the free-electron mass. The two disagree, and the gap does not appear in the formula at all. Where does the gap come in, and how far can I trust the answer for a real contact?

**Answer**

Your formula describes a single parabolic band. Deep in the gap, the evanescent state also contains a valence-band part, and this changes its decay. The disagreement between your two masses carries the information about the gap.

**The model and its conventions**

Let the semiconductor fill $x>0$, with the metal at $x<0$. Assume for now that the semiconductor is uniform, that its band edges are flat, and that the state has no momentum parallel to the interface. Measure the energy $E$ from midgap, so that the conduction edge is at $+E_g/2$ and the valence edge at $-E_g/2$.

The simplest Hamiltonian with one conduction and one valence band, coupled linearly in the wave number $k$, is

$$
H(k)=\begin{pmatrix} E_g/2 & \hbar v k\\ \hbar v k & -E_g/2\end{pmatrix}.
$$

The parameter $v$ is a velocity that sets the coupling strength. The two entries of the state vector are slowly varying envelope amplitudes for the two bands. The eigenvalues follow from $\det(H-E)=0$:

$$
\left(\frac{E_g}{2}-E\right)\left(-\frac{E_g}{2}-E\right)-\hbar^2v^2k^2=0 .
$$

The product of the brackets is $E^2-E_g^2/4$, so

$$
E^2=\frac{E_g^2}{4}+\hbar^2v^2k^2 .
$$

For each $k$ there are two energies, $+E$ and $-E$. This is what "symmetric" means here: the valence band is the mirror image of the conduction band, and the edge masses have equal magnitude.

To replace $v$ by the edge mass $m$, expand the upper band for small $k$, using $\sqrt{1+u}\approx1+u/2$:

$$
E=\frac{E_g}{2}\sqrt{1+\frac{4\hbar^2v^2k^2}{E_g^2}}
\approx \frac{E_g}{2}+\frac{\hbar^2v^2k^2}{E_g}.
$$

The edge mass is defined by $E\approx E_g/2+\hbar^2k^2/(2m)$. Comparing the two quadratic terms gives

$$
\frac{1}{2m}=\frac{v^2}{E_g},\qquad v^2=\frac{E_g}{2m}.
$$

**Going into the gap**

In real space $k$ stands for $-i\,d/dx$. Acting on the decaying exponential $e^{-\kappa x}$, it gives

$$
-i\frac{d}{dx}e^{-\kappa x}=i\kappa\,e^{-\kappa x},
$$

so $k$ becomes $i\kappa$, and $k^2=-\kappa^2$. We choose $\kappa>0$ because the state must not grow into the semiconductor. The dispersion becomes

$$
\hbar^2v^2\kappa^2=\frac{E_g^2}{4}-E^2 .
$$

Now insert the depth below the conduction edge through $E=E_g/2-\varepsilon$:

$$
\frac{E_g^2}{4}-\left(\frac{E_g}{2}-\varepsilon\right)^2
=E_g\varepsilon-\varepsilon^2=\varepsilon(E_g-\varepsilon).
$$

With $v^2=E_g/(2m)$, division by $E_g$ gives the relation you need:

$$
\boxed{\frac{\hbar^2\kappa^2}{2m}=\varepsilon\left(1-\frac{\varepsilon}{E_g}\right)},\qquad 0<\varepsilon<E_g .
$$

Your formula is its limit for $\varepsilon\ll E_g$. The extra factor has a direct meaning. Let $a$ and $b$ be the conduction and valence amplitudes. The first row of $(H-E)$ acting on the state reads

$$
\varepsilon a+i\hbar v\kappa\,b=0 ,
$$

from which

$$
\frac{|b|^2}{|a|^2}=\frac{\varepsilon^2}{\hbar^2v^2\kappa^2}
=\frac{\varepsilon^2}{\varepsilon(E_g-\varepsilon)}=\frac{\varepsilon}{E_g-\varepsilon}.
$$

The valence share of the density is therefore $|b|^2/(|a|^2+|b|^2)=\varepsilon/E_g$. It grows from zero at the conduction edge to one at the valence edge. The factor $1-\varepsilon/E_g$ is the remaining conduction share.

**Solving for the two unknowns**

Divide the boxed relation by $\varepsilon$ and define $y=\kappa^2/\varepsilon$:

$$
y=\frac{2m}{\hbar^2}\left(1-\frac{\varepsilon}{E_g}\right).
$$

This is a straight line in $\varepsilon$. Its intercept at $\varepsilon=0$ gives the mass, and its zero lies at $\varepsilon=E_g$. Two points fix a line, so the solution is unique.

For the algebra, first subtract the two values:

$$
y_1-y_2=\frac{2m}{\hbar^2}\,\frac{\varepsilon_2-\varepsilon_1}{E_g}.
$$

Then form a combination in which the gap cancels:

$$
y_1\varepsilon_2-y_2\varepsilon_1
=\frac{2m}{\hbar^2}\left(\varepsilon_2-\frac{\varepsilon_1\varepsilon_2}{E_g}-\varepsilon_1+\frac{\varepsilon_1\varepsilon_2}{E_g}\right)
=\frac{2m}{\hbar^2}(\varepsilon_2-\varepsilon_1).
$$

The ratio of the two results gives the gap, and the second alone gives the mass:

$$
E_g=\frac{y_1\varepsilon_2-y_2\varepsilon_1}{y_1-y_2},\qquad
m=\frac{\hbar^2}{2}\,\frac{y_1\varepsilon_2-y_2\varepsilon_1}{\varepsilon_2-\varepsilon_1}.
$$

With $\varepsilon_2>\varepsilon_1$, the data must satisfy $y_1>y_2>0$. If $y_1=y_2$, the line is flat and the gap is infinite, which is the single parabolic band. If $y_1<y_2$, no symmetric two-band model fits. When the condition holds, the deeper level lies inside the gap, because

$$
E_g-\varepsilon_2=\frac{y_2(\varepsilon_2-\varepsilon_1)}{y_1-y_2}>0 .
$$

**Your numbers**

The squared decay constants are $0.419904$ and $0.656100\ \text{nm}^{-2}$. I keep extra digits until the end because the gap contains a difference. Then

$$
y_1=\frac{0.419904}{0.2}=2.09952,\qquad
y_2=\frac{0.656100}{0.5}=1.31220,
$$

both in $\text{eV}^{-1}\,\text{nm}^{-2}$. The two combinations are

$$
y_1-y_2=0.78732\ \text{eV}^{-1}\,\text{nm}^{-2},
$$

$$
y_1\varepsilon_2-y_2\varepsilon_1=1.04976-0.26244=0.78732\ \text{nm}^{-2}.
$$

Their ratio is the gap:

$$
E_g=1.00\ \text{eV}.
$$

For the mass, use $\hbar^2/(2m_0)=0.0381\ \text{eV}\,\text{nm}^2$:

$$
\frac{m}{m_0}=0.0381\times\frac{0.78732}{0.3}=0.100 .
$$

Your two conflicting masses now make sense. The single-band formula returns an apparent mass $m(1-\varepsilon/E_g)$. This is $0.100\times0.8=0.080$ at the first level and $0.100\times0.5=0.050$ at the second.

**What the result says about the tails**

The right-hand side of the boxed relation has derivative $1-2\varepsilon/E_g$, which vanishes at midgap. There $\kappa$ has its maximum,

$$
\kappa_{\max}^2=\frac{2m}{\hbar^2}\,\frac{E_g}{4}=\frac{mE_g}{2\hbar^2}.
$$

Your second level is at midgap, so $0.810\ \text{nm}^{-1}$ is the fastest decay this model allows. Towards either edge $\kappa$ goes to zero and the tail becomes long.

The amplitude falls by a factor $e$ over $1/\kappa$, which is $1.54$ nm at the first level and $1.23$ nm at the second. The density is the squared amplitude and falls as $e^{-2\kappa x}$, so its lengths are half as large: $0.77$ and $0.62$ nm. This distinction matters for the mass. If you inserted $2\kappa$ in place of $\kappa$, both $y$ values would be multiplied by four. The gap, a ratio, would stay at $1.00$ eV, but the mass would come out as $0.400\,m_0$.

The relation is unchanged when $\varepsilon$ is replaced by $E_g-\varepsilon$. A level $0.8$ eV below the conduction edge should therefore have the same decay constant as your first level, $0.648\ \text{nm}^{-1}$. More generally, if two different depths have equal $\kappa$, the gap is their sum. To see this, put $y_i=\kappa^2/\varepsilon_i$ into the gap formula:

$$
E_g=\frac{\varepsilon_2/\varepsilon_1-\varepsilon_1/\varepsilon_2}{1/\varepsilon_1-1/\varepsilon_2}
=\frac{\varepsilon_2^2-\varepsilon_1^2}{\varepsilon_2-\varepsilon_1}
=\varepsilon_1+\varepsilon_2 .
$$

The symmetry itself is an assumption. Two data points fix two parameters and leave nothing over to check it; a third level below midgap would.

**How errors in the data propagate**

Differentiate the gap formula with respect to each $y$:

$$
\frac{\partial E_g}{\partial y_1}=-\frac{y_2(\varepsilon_2-\varepsilon_1)}{(y_1-y_2)^2},\qquad
\frac{\partial E_g}{\partial y_2}=\frac{y_1(\varepsilon_2-\varepsilon_1)}{(y_1-y_2)^2}.
$$

At fixed depth, $\delta y=2y\,\delta\kappa/\kappa$. Hence, to first order,

$$
\delta E_g=\frac{2y_1y_2(\varepsilon_2-\varepsilon_1)}{(y_1-y_2)^2}
\left(\frac{\delta\kappa_2}{\kappa_2}-\frac{\delta\kappa_1}{\kappa_1}\right).
$$

Since $y_i$ is proportional to $E_g-\varepsilon_i$, the prefactor equals

$$
\frac{2(E_g-\varepsilon_1)(E_g-\varepsilon_2)}{\varepsilon_2-\varepsilon_1}
=\frac{2\times0.8\times0.5}{0.3}\ \text{eV}=2.67\ \text{eV}.
$$

A 1% error in one decay constant thus moves the gap by about $0.027$ eV. The full formula gives $0.975$ eV when $\kappa_1$ is raised by 1%, and $1.028$ eV when $\kappa_2$ is. An equal percentage error in both cancels in the gap but not in the mass. Levels close together make the prefactor large and the gap poorly determined, unless they lie near the valence edge, where the factors $E_g-\varepsilon_i$ are small. Depths of $0.20$ and $0.25$ eV give $24$ eV, while $0.90$ and $0.95$ eV give only $0.2$ eV.

If your decay constants are merely rounded to three decimals, the gap lies between $0.996$ and $1.004$ eV, and the mass between $0.0997$ and $0.1002\,m_0$. Rounding is therefore a small matter. The model's assumptions are a larger one.

**What a real contact changes**

To size the neglected effects, take a semiconductor with $E_g=1.00$ eV and $m=0.100\,m_0$, add one effect at a time, and find the new decay constants. Then put these into the symmetric formulas with the nominal depths $0.2$ and $0.5$ eV. The departure from $1.00$ eV and $0.100\,m_0$ is the error you would make by ignoring that effect.

*Unequal masses.* Add the free-electron kinetic energy $\hbar^2k^2/(2m_0)$ to both diagonal entries of $H$. The inverse edge masses, taken as positive magnitudes, become

$$
\frac1{m_c}=\frac{2v^2}{E_g}+\frac1{m_0},\qquad
\frac1{m_v}=\frac{2v^2}{E_g}-\frac1{m_0}.
$$

Keeping $m_c=0.100\,m_0$ requires $2v^2/E_g=9/m_0$, so $m_v=0.125\,m_0$. Let $q=\hbar^2\kappa^2/(2m_0)$. At $k=i\kappa$ the added diagonal term is $-q$, and $\hbar^2v^2\kappa^2=2m_0v^2q=9E_gq$. The determinant condition is then

$$
(E+q)^2-\frac{E_g^2}{4}+9E_gq=0 .
$$

Putting $E=E_g/2-\varepsilon$ and expanding gives

$$
q^2+(10E_g-2\varepsilon)q-\varepsilon(E_g-\varepsilon)=0 .
$$

The product of the roots is negative, so there is one positive root. The negative root means a real $k$ of about $15$ to $16\ \text{nm}^{-1}$, far outside the range where this small-$k$ model holds; it is an artefact of the added term, which bends the valence band upward at large $k$, and we discard it. We keep the positive root. It gives $\kappa=0.661$ and $0.853\ \text{nm}^{-1}$ at the two depths. The symmetric formulas then return $1.10$ eV and $0.102\,m_0$. This modest mass difference shifts the inferred gap by about 10%.

*Parallel momentum.* In an isotropic version of the model, a wave number $k_\parallel$ along the interface replaces $k^2$ by $k_\parallel^2-\kappa^2$. At fixed energy this gives

$$
\kappa^2(k_\parallel)=\kappa^2(0)+k_\parallel^2 .
$$

The metal supplies states with many values of $k_\parallel$, and temperature does not limit them. As a sample value, take the one for which $\hbar^2k_\parallel^2/(2m)$ equals $k_BT=0.0259$ eV at 300 K, which is $k_\parallel=0.26\ \text{nm}^{-1}$. Larger values shift the result more. The decay constants rise to $0.698$ and $0.851\ \text{nm}^{-1}$, and the inferred values are $0.94$ eV and $0.118\,m_0$. A measured density sums the tails of all $k_\parallel$ and is no longer a single exponential. If every $k_\parallel$ in a disc of radius $1\ \text{nm}^{-1}$ is given equal weight at the interface, the square root of the summed density decays over the first 3 nm with mean constants $0.876$ and $1.012\ \text{nm}^{-1}$, which give about $0.84$ eV and $0.19\,m_0$. The actual weights depend on the metal and the interface.

*Electric field.* Suppose the band edges fall away from the contact in a field of $0.1$ MV/cm, or $0.01$ V/nm. They drop by $0.03$ eV over the first 3 nm, so the level comes closer to the conduction edge as $x$ grows. If the field varies the edge slowly on the scale of the tail, the mean decay constant over a distance $L$ is approximately

$$
\bar\kappa=\frac1L\int_0^L\kappa(\varepsilon-eFx)\,dx .
$$

Numerical integration with $L=3$ nm gives $0.629$ and $0.810\ \text{nm}^{-1}$. The midgap value hardly moves because $\kappa$ is stationary there, while the shallower level decays more slowly. The inferred gap rises to about $1.09$ eV, and the mass falls to about $0.092\,m_0$. This average is only the exponent of the tail; it describes the decay of $\sqrt{|ab|}$. The ratio $|b|^2/|a|^2$ also changes with the local depth, so the density carries a prefactor and varies as $\kappa(x)^{-1}\exp\left(-2\int_0^x\kappa\,dx'\right)$. Decay constants read from the square root of the density over the same 3 nm are $0.618$ and $0.809\ \text{nm}^{-1}$, which give about $1.16$ eV and $0.088\,m_0$. A field of the opposite sign lowers the inferred gap instead, to about $0.91$ eV when read from the density.

*Position of the edge.* An electron at distance $x$ from a metal is attracted to its image at distance $2x$. Integrating the force $e^2/[4\pi\epsilon_0\epsilon_r(2x)^2]$ from $x$ to infinity gives an energy lowering

$$
\Delta=\frac{e^2}{16\pi\epsilon_0\epsilon_r x}.
$$

With $\epsilon_r=12$ and $x=1$ nm, this is $0.030$ eV. A hole is attracted to its own image as well, which moves the valence edge up and narrows the gap. As a crude estimate, ignore this narrowing and shift both band edges down uniformly by $\Delta$, keeping the gap fixed. The true depths are then $0.17$ and $0.47$ eV, and the decay constants are $0.609$ and $0.809\ \text{nm}^{-1}$. Interpreting them with the nominal depths gives $1.22$ eV and $0.084\,m_0$. This value overstates the image effect on the gap. If the valence edge is instead moved up by $\Delta$ at fixed $v$, the decay constants are $0.586$ and $0.761\ \text{nm}^{-1}$, and the inferred values are $1.12$ eV and $0.080\,m_0$: the gap moves less than before, and the mass slightly more. Since $\Delta$ also varies as $1/x$ along the tail, these estimates give a scale and do not rank the four errors. The example shows that an error in the energy reference matters as well as an error in the decay constants.

**Comparison with a real material**

The recovered parameters are in the general range of direct-gap III-V semiconductors. InP, for example, has a gap of roughly $1.3$ eV and a conduction-edge mass of roughly $0.08\,m_0$. That is a comparison of scale and does not identify your material. The mass is high for this gap: the trend through GaSb (roughly $0.7$ eV, $0.04\,m_0$), InP and GaAs (roughly $1.4$ eV, $0.07\,m_0$) puts the mass near $0.05\,m_0$ at $1$ eV. Such semiconductors also have a heavy-hole band, which this model omits, and the estimates above do not include its mixing at finite parallel momentum, remote bands or interface chemistry. In the sample cases considered separately, the inferred gap ranges from about $0.8$ to $1.2$ eV and the inferred mass from about $0.08$ to $0.19\,m_0$; these are examples, not bounds. For the exercise as posed, the answer is $E_g=1.00$ eV and $m=0.100\,m_0$; for a real contact, the same data would support a much less precise statement.
